# Bragg Gap Widths from the Fourier Coefficients of Stiffness and Density, part 2

A longitudinal wave with displacement $u$ and angular frequency $\omega$ travels along $x$ through a lossless medium of period $a$, stiffness $C(x)$ and mass density $\rho(x)$. With a prime for $d/dx$,

$$
(Cu')'=-\omega^2\rho u. \tag{1}
$$

Displacement and stress $\sigma=Cu'$ are continuous. The means over a period are $C_0$ and $\rho_0$, with $v_0=\sqrt{C_0/\rho_0}$ and $G=2\pi/a$. The coefficients of $e^{imGx}$ in $C/C_0$ and $\rho/\rho_0$ are $c_m$ and $r_m$, with $c_0=r_0=1$; the others are of order $\varepsilon\ll1$. A single cosine is $C=C_0(1+2c_1\cos Gx)$.

Gap $n$ lies at wavenumber $q=n\pi/a$, near $\omega_0=v_0q$. Its relative width, the difference of the edge frequencies divided by their average, is to first order

$$
\frac{\Delta\omega}{\omega}=|c_n+r_n|, \tag{2}
$$

also written $s$. With an inversion centre at the origin, the edges are, up to errors of order $\varepsilon^2$,

$$
\omega_{\cos}^2=v_0^2q^2\,\frac{1-c}{1+r},\qquad
\omega_{\sin}^2=v_0^2q^2\,\frac{1+c}{1-r}, \tag{4}
$$

with $c=c_n$ and $r=r_n$.

A Bloch wave of wavenumber $k$ is $u=\sum_K u_Ke^{iKx}$, $K=k+mG$. Its amplitudes obey

$$
v_0^2\sum_{K'}c_m\,KK'\,u_{K'}=\omega^2\sum_{K'}r_m\,u_{K'}, \tag{5}
$$

with $m=(K-K')/G$. At $k=q$ the waves $K=\pm q$ are resonant. Their coupling, $v_0^2q^2c_n+\omega^2r_n$, has modulus $\omega_0^2s$ to first order.

With local speed $v=\sqrt{C/\rho}$, impedance $Z=\sqrt{\rho C}$ and travel time $\tau$, $d\tau=dx/v$, the wave equation is

$$
Z\frac{\partial^2u}{\partial t^2}=\frac{\partial}{\partial\tau}\left(Z\frac{\partial u}{\partial\tau}\right). \tag{8}
$$

The mass-and-spring chain of the first half is a numerical check: 400 intervals per period, masses from $\rho$ at the nodes, springs from $C$ at the midpoints, closed with the sign $(-1)^n$. Its $n$-th and $(n+1)$-th lowest frequencies are the edges of gap $n$.

**Limit: constant impedance.** If $Z$ is constant, it cancels from (8), and the solutions are $e^{\pm i\omega\tau}$ at every frequency. Nothing is reflected, and all gaps are closed for any strength of modulation. As a numerical case take $C\propto1+0.2\cos Gx$, so that $c_1=0.1$, and $\rho\propto1/C$. The mass-and-spring chain of the first half gives relative widths of at most $3\times10^{-12}$ for the first two gaps.

This case also exposes the limit of rule (2). Expanding $1/(1+2c_1\cos Gx)$ to second order produces a density harmonic $r_2=c_1^2$, while $c_2=0$. Taken literally, the rule would give the second gap a width $c_1^2$, yet that gap is closed. Other terms of order $\varepsilon^2$ must cancel it.

### What second order adds

The missing term can be found for a medium with an inversion centre and no harmonics beyond the second. The second gap lies at $q=G$, where $k$ may be taken as zero. The resonant waves are $K=\pm G$, and between them lies the uniform wave $K=0$.

In the row $K=0$ of (5), the left side vanishes because $K=0$. To first order, the right side then gives

$$
u_0=-r_1(u_G+u_{-G}).
$$

In the row $K=G$, stiffness does not couple to the uniform wave, since a uniform displacement has no strain. Density does:

$$
v_0^2G^2(u_G-c_2u_{-G})=\omega^2(u_G+r_2u_{-G}+r_1u_0).
$$

The waves $K=\pm2G$ shift both edges alike at second order. To split them through a path $G\to2G\to-G$ would need a third harmonic, which is absent.

For the odd mode, $u_{-G}=-u_G$ and $u_0=0$, so $v_0^2G^2(1+c_2)=\omega^2(1-r_2)$. For the even mode, $u_{-G}=u_G$ and $u_0=-2r_1u_G$, so $v_0^2G^2(1-c_2)=\omega^2(1+r_2-2r_1^2)$. With the common shift left out and the leading term kept in each coefficient,

$$
\begin{aligned}
\omega_{\rm odd}^2&\approx v_0^2G^2(1+c_2+r_2),\\
\omega_{\rm even}^2&\approx v_0^2G^2(1-c_2-r_2+2r_1^2).
\end{aligned}
$$

Half the relative difference of the squares is the relative difference of the frequencies:

$$
\frac{\Delta\omega}{\omega}\approx\left|c_2+r_2-r_1^2\right| . \tag{9}
$$

In the constant-impedance case $r_2=c_1^2$ and $r_1\approx-c_1$, and the terms cancel as required.

Two special cases show an asymmetry between density and stiffness:

- A density with the single harmonic $r_1=0.05$ has no first-order second gap. Equation (9) predicts a width of $0.0025$, and the chain calculation gives $0.002501$.
- A stiffness with a single harmonic and a uniform density has no second gap at all. At $k=0$ the stiffness couples only neighbouring $K$, with strength proportional to $KK'$. The wave $K=0$ is therefore cut off, and the waves with $K>0$ never reach those with $K<0$. The two sets are mirror images with equal frequencies. The chain calculation with $c_1=0.05$ returns a width that prints as zero.

For low gaps, rule (2) thus requires that $|c_n+r_n|$ be large compared with products of two coefficients. For high gaps the condition is stricter: the relative frequency distance to the neighbouring waves shrinks as $1/n$, so the second-order terms can grow in proportion to $n$. At fixed $n$, the error is in general of order $\varepsilon^2$, though it can be smaller, as for the first gap when $C$ and $\rho$ each contain a single cosine. For a profile with $c_1=0.4\varepsilon$, $c_2=0.5\varepsilon$, $r_1=0.6\varepsilon$ and $r_2=0.4\varepsilon$, halving $\varepsilon$ from 0.04 to 0.02 reduces the difference between rule and chain calculation by factors of 3.89 and 3.91 for the first and second gaps. A purely quadratic error would give 4.

### Inside and near the gap

Now let $k=q+\delta$ with $|\delta|\ll q$, and $\omega=\omega_0+\Omega$ with $|\Omega|\ll\omega_0$. The resonant pair is $K=q+\delta$ and $K=-q+\delta$. To first order in the small quantities,

$$
\begin{aligned}
v_0^2(q+\delta)^2-\omega^2&\approx2\omega_0(v_0\delta-\Omega),\\
v_0^2(q-\delta)^2-\omega^2&\approx2\omega_0(-v_0\delta-\Omega).
\end{aligned}
$$

The coupling keeps its value at $\delta=0$, with modulus $\omega_0^2s$. The product of the diagonal terms must equal the squared coupling:

$$
4\omega_0^2(\Omega^2-v_0^2\delta^2)=\omega_0^4s^2 .
$$

Hence

$$
\Omega^2=v_0^2\delta^2+\left(\frac{s\omega_0}2\right)^2. \tag{10}
$$

For real $\delta$, $|\Omega|$ is never less than $s\omega_0/2$. The edges lie at $\delta=0$, which justifies finding them there in the first half. Far from the gap on this scale, $\Omega\approx\pm v_0\delta$, and the uniform medium is recovered.

Inside the gap $\delta$ is imaginary and the wave decays. At the centre, $\Omega=0$ and $\delta=\pm is\omega_0/(2v_0)$. The amplitude decay rate is

$$
\kappa=\frac{qs}2,\qquad \kappa a=\frac{n\pi s}2. \tag{11}
$$

A wider gap is therefore also a stronger barrier. A film much thinner than $1/\kappa$ does not show it fully.

### An AlN film with alternating porosity

Consider an AlN film with alternating dense and slightly porous layers, each 50 nm thick, so that $a=100$ nm. Porosity lowers stiffness and density together. As rough inputs, chosen for illustration, take 390 GPa and 3.25 g/cm³ for the dense layers, and 350 GPa and 3.10 g/cm³ for the porous ones. The middle of each layer is an inversion centre.

With the origin in the middle of a dense layer, the coefficient of a two-layer profile with equal thicknesses and stiffness difference $\Delta C$ is

$$
c_n=\frac{\Delta C}{C_0a}\int_{-a/4}^{a/4}\cos nGx\,dx=\frac{\Delta C}{C_0}\,\frac{\sin(n\pi/2)}{n\pi},
$$

and likewise for the density. The means are 370 GPa and 3.175 g/cm³. For the first gap

$$
c_1=\frac{40}{370\,\pi}=0.0344,\qquad r_1=\frac{0.15}{3.175\,\pi}=0.0150,
$$

and $s=0.0495$. The mean values give $v_0=10.80$ km/s and a Bragg frequency $v_0/(2a)=53.98$ GHz. The predicted width is $0.04945\times53.98=2.67$ GHz. From (11), the amplitude falls by the exponent $\pi s/2=0.0777$ per period. The decay length is $100/0.0777\approx1290$ nm, and in a very thick film the amplitude falls tenfold over $\ln10/0.0777\approx30$ periods, or about 3 µm. A film of just 30 periods between media with the mean properties transmits more, about a fifth of the incident amplitude, because it also contains the growing solution.

The layered film can also be solved without assuming weak modulation. In a uniform layer of thickness $d$ let $\phi=\omega d/v$. The solution of (1) carries $u$ and $\sigma/\omega$ across the layer by

$$
\begin{pmatrix}u\\ \sigma/\omega\end{pmatrix}_{\!d}=
\begin{pmatrix}\cos\phi&\sin\phi/Z\\-Z\sin\phi&\cos\phi\end{pmatrix}
\begin{pmatrix}u\\ \sigma/\omega\end{pmatrix}_{\!0}.
$$

The matrix for a period is the product of two such matrices. Its determinant is one, and its eigenvalues are the Bloch factors $e^{\pm ika}$, so half its trace is

$$
\cos ka=\cos\phi_1\cos\phi_2-\frac12\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\sin\phi_1\sin\phi_2. \tag{12}
$$

A gap is a range where the right side exceeds one in magnitude. Root finding gives edges at 52.60 and 55.27 GHz, a width of 2.668 GHz and a relative width of 0.0495. Equation (4) puts the edges at 52.64 and 55.31 GHz. The waves omitted there lower both edges by about 0.04 GHz, which nearly cancels in the width.

If the two densities are exchanged while everything else is held fixed, the coefficients have opposite signs. The rule gives $0.0344-0.0150=0.0194$, and so does (12). The same contrasts now produce a gap less than half as wide.

The second gap has $c_2=r_2=0$, but (12) gives it a relative width of 0.0012. The reason can be read from (12). At the frequency where $\phi_1+\phi_2=2\pi$, the slightly different travel times make $\phi_1=\pi+\theta$ and $\phi_2=\pi-\theta$. The right side becomes $\cos^2\theta+\tfrac12(Z_1/Z_2+Z_2/Z_1)\sin^2\theta$, which exceeds one when the impedances differ and $\theta$ is small but not zero.

### The model beside a real film

The porosity contrast is an assumed one, and the inputs below are rough. The assumptions that real films break have the following sizes.

**Piezoelectricity.** With no free charge and no electric displacement along $x$, strain creates a field that stiffens the film by $e_{33}^2/\epsilon$, where $e_{33}$ is the piezoelectric coefficient and $\epsilon$ the permittivity. Taking 1.5 C/m² and a relative permittivity of 10 in both layers gives 25 GPa. The gap centre rises by 3.4 %, and the relative width falls to 0.047, because the same stiffness difference is divided by a larger mean.

**Damping.** Suppose that the product of frequency and quality factor $Q$ is $10^{13}$ Hz at 300 K and may be carried up to 54 GHz. Then $Q\approx185$, and the linewidth $f/Q$ is 0.29 GHz, or 11 % of the gap width. The first gap remains resolved, but its reflection is no longer complete.

**Interfaces and atoms.** Grading the interfaces as error functions with an rms width of 2 nm lowers the relative width from 0.0495 to 0.0491, by numerical integration of the Fourier coefficients. Atomic planes 0.25 nm apart, treated as a simple chain, lower the frequency by the fraction $1-\sin y/y$ with $y=\pi\times0.25/200$, which is $3\times10^{-6}$.

**Oblique waves.** In the mean medium, taken as isotropic, a wave at angle $\theta$ to the axis meets the Bragg condition at $\omega_0/\cos\theta$. The centre has moved by half the gap width when $1/\cos\theta=1+s/2$, at $\theta\approx13^\circ$. Conversion to shear waves is ignored here.

### What the gap does to heat flow

In one ballistic channel, the group velocity cancels the density of states, and each frequency interval $df$ contributes to the thermal conductance

$$
hf\,\frac{\partial n}{\partial T}\,df=k_B\,\frac{(y/2)^2}{\sinh^2(y/2)}\,df,\qquad y=\frac{hf}{k_BT},
$$

where $n=1/(e^y-1)$ is the phonon occupation. Integrate this over the gap, and divide by the integral up to the top of the acoustic branch, which the simple chain puts at $v_0/(\pi\times0.25\ \text{nm})=13.7$ THz. For the normal-incidence longitudinal channel, the share inside the first gap is $2\times10^{-4}$ at 300 K and 2.3 % at 1 K. If transport is ballistic at all frequencies, the room-temperature heat in this channel is spread over a range thousands of times wider than the gap.

Higher gaps could add to this. For equal, sharp layers the coefficients of odd $n$ fall as $1/n$ while the frequency grows as $n$. To first order, each odd gap therefore has the same absolute width of 2.67 GHz, and the low odd gaps cover a fraction $s/2\approx2.5\,\%$ of their part of the frequency axis. At higher $n$ the unequal travel times of the two layers matter: the odd gaps narrow and the even ones open, until near $n=66$ their roles are exchanged. Without damping, equation (12) gives a covered fraction of 3.2 % up to 13.7 THz. If the damping assumption above is extended beyond 54 GHz, however, the linewidth grows as $f^2$. At the third gap it is $9\times0.29\approx2.6$ GHz, as wide as the gap itself, and the reflected intensity of 30 periods at mid-gap falls to about 0.18, against 0.78 in the first gap. The same law also ends the ballistic picture. It gives an energy mean free path $\ell=v_0(fQ)/(2\pi f^2)$ of 5.9 µm at 54 GHz but only 17 nm at 1 THz, and less than one plane spacing at 13.7 THz, where it cannot hold. Weighting each frequency by $\ell/(\ell+L)$ for a film of thickness $L=3$ µm raises the share of the first gap at 300 K to about 1.5 %. In this model, then, the Bragg gaps of this film remove at most a few per cent of the conduction in the channel considered, at either temperature. An undamped film of 30 periods, which also reflects just beside each gap, removes 4.6 % at 300 K, spread over many gaps, and 3.7 % at 1 K, almost all of it at the first gap. The actual loss at room temperature depends on the damping at terahertz frequencies, which this model does not supply, and one normal-incidence channel says little about the conductivity of the film as a whole.
